# Local fields in a square sheet of polarizable atoms: a program that tests the result

```python
# Result under test: identical point atoms on a flat square lattice, uniform field:
#   chi_par  = chi0 / (1 - alpha*S/(2 a^3))   (in-plane, enhanced)
#   chi_perp = chi0 / (1 + alpha*S/a^3)       (out-of-plane, reduced)
# alpha: polarizability volume; a: lattice constant; chi0 = 4 pi alpha / a^2;
# S: sum of 1/r^3 over all other sites, with r in units of a.
# P (dipole per area) = eps0 * chi * applied field. "Coupling" means the field
# on a site per unit dipole, in units of 1/(4 pi eps0 a^3).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc, k0, k1, zeta

pi = np.pi


def coupling_matrices(points):
    """Dipole couplings between points in a plane: in-plane (x,y) block and z."""
    dx = points[:, 0][:, None] - points[:, 0][None, :]
    dy = points[:, 1][:, None] - points[:, 1][None, :]
    r2 = dx**2 + dy**2
    np.fill_diagonal(r2, np.inf)
    inv3, inv5 = r2**-1.5, r2**-2.5
    txy = 3 * dx * dy * inv5
    inplane = np.block([[3 * dx**2 * inv5 - inv3, txy],
                        [txy, 3 * dy**2 * inv5 - inv3]])
    return inplane, -inv3


# Dipole field against the Coulomb field of two close opposite charges
def two_charge_field(axis, target, gap=1e-3):
    shift = np.zeros(3)
    shift[axis] = gap / 2
    plus, minus = target - shift, target + shift
    return (plus / np.linalg.norm(plus)**3
            - minus / np.linalg.norm(minus)**3) / gap


target = np.array([0.6, 0.8, 0.0])
pair_in, pair_z = coupling_matrices(np.array([[0.0, 0.0], [0.6, 0.8]]))
field_x = two_charge_field(0, target)
field_z = two_charge_field(2, target)
assert abs(field_x[0] - pair_in[1, 0]) < 1e-5
assert abs(field_x[1] - pair_in[3, 0]) < 1e-5
assert abs(field_z[2] - pair_z[1, 0]) < 1e-5

# Direct lattice sums over a square block, plus the integral over the outside
half = 400
m = np.arange(-half, half + 1.0)
X, Y = np.meshgrid(m, m, indexing="ij")
r2 = X**2 + Y**2
r2[half, half] = np.inf
tail = 4 * np.sqrt(2) / (half + 0.5)
S = np.sum(r2**-1.5) + tail
direct_x = np.sum(3 * X**2 * r2**-2.5 - r2**-1.5) + tail / 2

# Fast sums from the potential of a charged row
J, M = np.meshgrid(np.arange(1, 7.0), np.arange(1, 7.0), indexing="ij")
Z = 2 * pi * J * M


def row_coupling(sign):
    """Dipoles along the rows; successive rows multiplied by sign."""
    return 4 * zeta(3) - 8 * np.sum(sign**M * (2 * pi * J)**2 * k0(Z))


def column_coupling(q):
    """Longitudinal wave, wave number q in units of 1/a, 0 <= q <= 2 pi."""
    smooth = np.sum(8 * np.cos(q * M) * (2 * pi * J)**2 * (k0(Z) + k1(Z) / Z))
    return -2 * zeta(3) + 2 * pi**2 / 3 - 2 * pi * q + q**2 + smooth


stripe = row_coupling(-1.0)
assert abs(direct_x - S / 2) < 1e-6
assert abs(row_coupling(1.0) - direct_x) < 1e-5
assert abs(column_coupling(0.0) - direct_x) < 1e-5

# Couplings at all wave vectors by Fourier transform with a flat smooth cutoff
N = 256
n = np.fft.fftfreq(N, 1 / N)
X, Y = np.meshgrid(n, n, indexing="ij")
r2 = X**2 + Y**2
r2[0, 0] = np.inf
window = np.exp(-((X**2 + Y**2) / 60.0**2)**2)
inv3, inv5 = window * r2**-1.5, window * r2**-2.5
Jxx = np.fft.fft2(3 * X**2 * inv5 - inv3).real
Jyy = np.fft.fft2(3 * Y**2 * inv5 - inv3).real
Jxy = np.fft.fft2(3 * X * Y * inv5).real
Jzz = -np.fft.fft2(inv3).real
top = (Jxx + Jyy) / 2 + np.sqrt((Jxx - Jyy)**2 / 4 + Jxy**2)
where = sorted(int(i) for i in np.unravel_index(np.argmax(top), top.shape))
assert abs(top.max() - stripe) < 1e-3 and where == [0, N // 2]
assert Jzz.max() < stripe
for k in (16, 32):
    q = 2 * pi * k / N
    assert abs(Jxx[k, 0] - column_coupling(q)) < 1e-4
    # the departure from the linear law must be of second order in q
    assert abs(Jxx[k, 0] - S / 2 + 2 * pi * q) < q**2

# Worked example: round model parameters
a = 0.23            # nm
alpha = 0.0010      # nm^3
thickness = 0.33    # nm, nominal
x = alpha / a**3
assert x * stripe < 1
chi0 = 4 * pi * alpha / a**2
gain_par = 1 / (1 - x * S / 2)
gain_perp = 1 / (1 + x * S)
chi_par, chi_perp = chi0 * gain_par, chi0 * gain_perp
r0 = chi_par / 2


# Finite open sheets solved as coupled dipoles; the centre is extrapolated in 1/size
def centre_response(size):
    c = np.arange(size) - size // 2
    gx, gy = np.meshgrid(c, c, indexing="ij")
    pts = np.column_stack([gx.ravel(), gy.ravel()]).astype(float)
    count, mid = size**2, size**2 // 2
    t_in, t_z = coupling_matrices(pts)
    drive = np.r_[np.ones(count), np.zeros(count)]
    p_in = np.linalg.solve(np.eye(2 * count) - x * t_in, drive)
    p_z = np.linalg.solve(np.eye(count) - x * t_z, np.ones(count))
    return np.array([p_in[mid], p_z[mid]])


small, large = 17, 33
resp_large = centre_response(large)
extrap = (large * resp_large - small * centre_response(small)) / (large - small)
# tolerance: edge corrections of second order in 1/size remain
assert abs(extrap[0] / gain_par - 1) < 0.01
assert abs(extrap[1] / gain_perp - 1) < 0.01


# Thickness at which the response to the internal normal field equals chi0
def internal_excess(d):
    internal_field = 1 - chi_perp / d
    return chi_perp / internal_field - chi0


d_cross = brentq(internal_excess, 1.05 * chi_perp, 50 * a)
assert abs(d_cross / (4 * pi * a / S) - 1) < 1e-8
eps_par = 1 + chi_par / thickness
eps_perp = 1 / (1 - chi_perp / thickness)
chi_internal = chi_perp * eps_perp

# Neglected effect: two half-strength atoms per cell on a honeycomb, same cell area
a_hex = np.sqrt(2 * a**2 / np.sqrt(3))


def honeycomb(radius):
    reach = int(1.2 * radius / a_hex) + 3
    i, j = np.meshgrid(np.arange(-reach, reach + 1),
                       np.arange(-reach, reach + 1), indexing="ij")
    base = np.column_stack([(a_hex * (i + j / 2)).ravel(),
                            (a_hex * np.sqrt(3) / 2 * j).ravel()])
    pts = np.vstack([base, base + np.array([0.0, a_hex / np.sqrt(3)])])
    return pts[np.hypot(pts[:, 0], pts[:, 1]) < radius]


cut = 40.0
dist = np.hypot(*honeycomb(cut).T)
sum_hex = np.sum(dist[dist > 1e-6]**-3.0) + 2 * pi * (2 / a**2) / cut
hex_par = 1 / (1 - alpha / 2 * sum_hex / 2)
hex_perp = 1 / (1 + alpha / 2 * sum_hex)
patch_in, _ = coupling_matrices(honeycomb(2.2))
hex_load = alpha / 2 * np.linalg.eigvalsh(patch_in)[-1]
assert hex_load < 0.95 and hex_par > 1 > hex_perp

# Neglected effect: Gaussian atoms instead of points; width is the standard deviation
width = 0.05  # nm
near = np.arange(-6, 7)
gx, gy = np.meshgrid(near, near)
r = np.hypot(gx, gy).ravel()
r = r[r > 0]


def potential_change(s):
    return -erfc(s * a / (2 * width)) / s


h = 1e-4
first = (potential_change(r + h) - potential_change(r - h)) / (2 * h)
second = (potential_change(r + h) - 2 * potential_change(r)
          + potential_change(r - h)) / h**2
smear_par = 1 / (1 - x * (S / 2 + np.sum(second + first / r) / 2))
smear_perp = 1 / (1 - x * (-S + np.sum(first / r)))

# Neglected effect: ionic motion (rough effective charge, phonon energy, masses)
born, phonon_eV = 2.7, 0.17
mass_b, mass_n = 10.8, 14.0
mu = mass_b * mass_n / (mass_b + mass_n) * const.atomic_mass
omega = phonon_eV * const.e / const.hbar
chi_ion = (born * const.e)**2 / (const.epsilon_0 * (a * 1e-9)**2 * mu * omega**2)
chi_ion *= 1e9

# Neglected effects: nonlinearity at strong field (for a sheet with an inversion
# centre), and finite wave number along a lattice axis
field_MV_cm, gap_eV, q_nm = 5.0, 6.0, 0.5
field = field_MV_cm * 1e8
dip = 4 * pi * const.epsilon_0 * alpha * 1e-27 * field / const.e * 1e12
nonlin = (field * gain_par * a * 1e-9 / gap_eV)**2
qa = q_nm * a
chi_q_ratio = (1 / x - S / 2) / (1 / x - column_coupling(qa) - 2 * pi * qa)

print(f"lattice sum S = {S:.5f}")
print(f"in-plane coupling, direct sum = {direct_x:.5f}")
print(f"in-plane coupling, row sum = {row_coupling(1.0):.5f}")
print(f"stripe coupling, row sum = {stripe:.5f}")
print(f"largest coupling, wave-vector scan = {top.max():.5f}")
print(f"largest out-of-plane coupling = {Jzz.max():.4f}")
print(f"lattice constant a = {a:.2f} nm")
print(f"polarizability volume alpha = {alpha:.4f} nm^3")
print(f"alpha/a^3 = {x:.5f}")
print(f"alpha S/(2a^3) = {x * S / 2:.4f}")
print(f"alpha S/a^3 = {x * S:.4f}")
print(f"stripe stability limit of alpha = {a**3 / stripe:.6f} nm^3")
print(f"uniform divergence at alpha = {2 * a**3 / S:.6f} nm^3")
print(f"chi0 without local fields = {chi0:.4f} nm")
print(f"in-plane factor = {gain_par:.4f}")
print(f"out-of-plane factor = {gain_perp:.4f}")
print(f"chi_par = {chi_par:.4f} nm")
print(f"chi_perp = {chi_perp:.4f} nm")
print(f"chi_par/chi_perp = {chi_par / chi_perp:.3f}")
print(f"finite sheet {large}x{large}, centre, in-plane = {resp_large[0]:.4f}")
print(f"finite sheet {large}x{large}, centre, normal = {resp_large[1]:.4f}")
print(f"extrapolated in-plane factor = {extrap[0]:.4f}")
print(f"extrapolated out-of-plane factor = {extrap[1]:.4f}")
print(f"screening length r0 = {r0:.4f} nm")
print(f"wave number q = {q_nm:.2f} 1/nm")
print(f"screening 1 + q r0 = {1 + q_nm * r0:.4f}")
print(f"chi_par(q)/chi_par(0) = {chi_q_ratio:.5f}")
print(f"nominal thickness d = {thickness:.2f} nm")
print(f"eps_par at d = {eps_par:.3f}")
print(f"eps_perp at d = {eps_perp:.3f}")
print(f"normal response to internal field = {chi_internal:.4f} nm")
print(f"crossover thickness = {d_cross:.4f} nm")
print(f"applied field = {field_MV_cm:.1f} MV/cm")
print(f"local field, in-plane = {field_MV_cm * gain_par:.2f} MV/cm")
print(f"local field, out-of-plane = {field_MV_cm * gain_perp:.2f} MV/cm")
print(f"dipole, in-plane = {dip * gain_par:.3f} e pm")
print(f"dipole, out-of-plane = {dip * gain_perp:.3f} e pm")
print(f"honeycomb in-plane factor = {hex_par:.3f}")
print(f"honeycomb out-of-plane factor = {hex_perp:.3f}")
print(f"honeycomb chi_par = {chi0 * hex_par:.3f} nm")
print(f"honeycomb patch alpha/limit = {hex_load:.3f}")
print(f"Gaussian width = {width:.2f} nm")
print(f"Gaussian atoms in-plane factor = {smear_par:.3f}")
print(f"Gaussian atoms out-of-plane factor = {smear_perp:.3f}")
print(f"rough effective ionic charge = {born:.1f} e")
print(f"rough phonon energy = {phonon_eV:.2f} eV")
print(f"rough ion masses = {mass_b:.1f} and {mass_n:.1f} u")
print(f"ionic sheet polarizability = {chi_ion:.2f} nm")
print(f"rough gap = {gap_eV:.1f} eV")
print(f"nonlinearity estimate = {nonlin:.1e}")
print("tests ok")
```

Running it gives:

```
lattice sum S = 9.03362
in-plane coupling, direct sum = 4.51681
in-plane coupling, row sum = 4.51681
stripe coupling, row sum = 5.09887
largest coupling, wave-vector scan = 5.09887
largest out-of-plane coupling = 2.6459
lattice constant a = 0.23 nm
polarizability volume alpha = 0.0010 nm^3
alpha/a^3 = 0.08219
alpha S/(2a^3) = 0.3712
alpha S/a^3 = 0.7425
stripe stability limit of alpha = 0.002386 nm^3
uniform divergence at alpha = 0.002694 nm^3
chi0 without local fields = 0.2375 nm
in-plane factor = 1.5904
out-of-plane factor = 0.5739
chi_par = 0.3778 nm
chi_perp = 0.1363 nm
chi_par/chi_perp = 2.771
finite sheet 33x33, centre, in-plane = 1.5523
finite sheet 33x33, centre, normal = 0.5830
extrapolated in-plane factor = 1.5921
extrapolated out-of-plane factor = 0.5741
screening length r0 = 0.1889 nm
wave number q = 0.50 1/nm
screening 1 + q r0 = 1.0945
chi_par(q)/chi_par(0) = 1.00144
nominal thickness d = 0.33 nm
eps_par at d = 2.145
eps_perp at d = 1.704
normal response to internal field = 0.2323 nm
crossover thickness = 0.3199 nm
applied field = 5.0 MV/cm
local field, in-plane = 7.95 MV/cm
local field, out-of-plane = 2.87 MV/cm
dipole, in-plane = 0.552 e pm
dipole, out-of-plane = 0.199 e pm
honeycomb in-plane factor = 2.305
honeycomb out-of-plane factor = 0.469
honeycomb chi_par = 0.547 nm
honeycomb patch alpha/limit = 0.765
Gaussian width = 0.05 nm
Gaussian atoms in-plane factor = 1.529
Gaussian atoms out-of-plane factor = 0.575
rough effective ionic charge = 2.7 e
rough phonon energy = 0.17 eV
rough ion masses = 10.8 and 14.0 u
ionic sheet polarizability = 0.59 nm
rough gap = 6.0 eV
nonlinearity estimate = 9.3e-04
tests ok
```
